# Why an outward-growing scale on a metal cylinder develops hoop compression: test program

```python
# RESULT UNDER TEST
# An adherent oxide scale that grows at its outer surface on a convex metal
# cylinder is driven into hoop compression as the metal recedes:
#     hoop stress(y) = -E/(1-nu^2) * (h-y) / (phi*a)      for h << a
# a: metal radius, h: scale thickness, y: distance from the metal,
# phi: oxide volume per metal volume consumed, E, nu: oxide elastic constants.
# New oxide is stress-free when it forms. Axial strain is zero. Tension is > 0.
# Independent road: rings are deposited one at a time, each keeping its own
# natural radii, and the energy minimum of the whole stack is found.
# All quantities are in SI units unless a printed label says otherwise.
import numpy as np
from scipy.constants import zero_Celsius
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import dawsn


def ring_state(x, r_in, r_out, young, poisson):
    """Hoop stress, radial stress and energy per length of the ring stack."""
    lam = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
    stiff = lam + young / (1 + poisson)
    # displacements are formed first to limit rounding error
    u_in, u_out = x[:-1] - r_in, x[1:] - r_out
    e_hoop = (u_in + u_out) / (r_in + r_out)
    e_rad = (u_out - u_in) / (r_out - r_in)
    hoop = stiff * e_hoop + lam * e_rad
    rad = stiff * e_rad + lam * e_hoop
    area = np.pi * np.abs(r_out**2 - r_in**2)
    return hoop, rad, np.sum(area * (hoop * e_hoop + rad * e_rad)) / 2


def equilibrate(x, r_in, r_out, young, poisson, attached=True):
    """Node radii at the energy minimum; node 0 is held if attached."""
    lam = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
    stiff = lam + young / (1 + poisson)
    area = np.pi * np.abs(r_out**2 - r_in**2)
    t, p = 1 / (r_in + r_out), 1 / (r_out - r_in)
    x = x.copy()
    for _ in range(1 if attached else 3):
        hoop, rad, _energy = ring_state(x, r_in, r_out, young, poisson)
        force = np.zeros(len(x))
        force[:-1] += area * (hoop * t - rad * p)
        force[1:] += area * (hoop * t + rad * p)
        diag = np.zeros(len(x))
        diag[:-1] += area * (stiff * (t**2 + p**2) - 2 * lam * t * p)
        diag[1:] += area * (stiff * (t**2 + p**2) + 2 * lam * t * p)
        off = area * stiff * (t**2 - p**2)
        if attached:
            diag[0], off[0], force[1] = diag[1], 0.0, force[1]
            force[0] = 0.0
        bands = np.zeros((3, len(x)))
        bands[0, 1:], bands[1], bands[2, :-1] = off, diag, off
        x -= solve_banded((1, 1), bands, force)
    return x


def grow(radius, recession, phi, young, poisson, steps,
         side=1, inward=0.0, followed=1.0):
    """Deposit a scale ring by ring. side=-1: wall of a hole (concave).
    inward: fraction of oxide formed at the metal interface.
    followed: fraction of the metal recession that the scale follows."""
    x = np.array([radius])
    r_in, r_out = np.array([]), np.array([])
    oldest, delta = 0, recession / steps
    for step in range(steps):
        consumed = abs(x[0]**2 - (x[0] - side * delta)**2)
        new_base = x[0] - side * followed * delta
        if inward > 0:
            top = np.sqrt(new_base**2 + side * phi * inward * consumed)
            r_in = np.append(new_base, r_in)
            r_out = np.append(top, r_out)
            x = np.append(new_base, x)
            oldest += 1 if step > 0 else 0
        else:
            x[0] = new_base
        if len(r_in) > 0:
            x = equilibrate(x, r_in, r_out, young, poisson)
        if inward < 1:
            top = np.sqrt(x[-1]**2 + side * phi * (1 - inward) * consumed)
            r_in, r_out = np.append(r_in, x[-1]), np.append(r_out, top)
            x = np.append(x, top)
    return x, r_in, r_out, oldest


def thick_stresses(r, a, b, phi, young, poisson):
    """Derived hoop and radial stress for any scale thickness b-a."""
    shear = young / (2 * (1 + poisson))
    c = (1 - 2 * poisson) * a**2
    log_term = np.log1p((b**2 - r**2) / (r**2 + c))
    growth = (b**2 - r**2) / r**2
    return (-shear / phi * (growth + (1 - c / r**2) * log_term),
            shear / phi * (growth - (1 + c / r**2) * log_term))


# ---- Thick scale; very large phi keeps strains small (test case only) ----
phi_test, b_test = 1000.0, 1.5
xt, ti, to, _ = grow(1.0, (b_test**2 - 1) / (2 * phi_test), phi_test,
                     1.0, 0.3, 400)
hoop_t, rad_t, _ = ring_state(xt, ti, to, 1.0, 0.3)
hoop_f, rad_f = thick_stresses((ti + to) / 2, 1.0, xt[-1], phi_test, 1.0, 0.3)
err_hoop = np.max(np.abs(hoop_t - hoop_f)) / np.max(np.abs(hoop_f))
err_rad = np.max(np.abs(rad_t - rad_f)) / np.max(np.abs(rad_f))
# tolerances: finite ring number and strains of order 1e-3
assert err_hoop < 0.01 and err_rad < 0.02

# ---- Worked example: rough typical values for NiO on nickel ----
a, h, phi = 1.0e-3, 3.0e-6, 1.65
E, nu = 200e9, 0.30
temp_c, k_growth = 800.0, 3e-16          # h^2 = k t, k in m^2/s
E_metal, nu_metal = 150e9, 0.30
E_ps = E / (1 - nu**2)
s = h / phi
sigma_0 = -E_ps * h / (phi * a)
tension = E_ps * h**2 / (2 * phi * a**2)
energy = E_ps * h**3 / (6 * phi**2 * a**2)
steps = 400
x, ri, ro, old = grow(a, s, phi, E, nu, steps)
hoop, rad, stored = ring_state(x, ri, ro, E, nu)
y = (x[:-1] + x[1:]) / 2 - x[0]
hoop_thin = -E_ps * (h - y) / (phi * a)
rad_thin = E_ps * (h - y)**2 / (2 * phi * a**2)
err_thin = np.max(np.abs(hoop - hoop_thin)) / abs(sigma_0)
assert err_thin < 0.01
assert np.max(np.abs(rad - rad_thin)) < 0.02 * tension
assert np.all(hoop[:-1] < 0) and abs(hoop[-1]) < 1e-3 * abs(sigma_0)
stored_area = stored / (2 * np.pi * a)
assert abs(stored_area / energy - 1) < 0.02
outer_shift = x[-1] - a
assert abs(outer_shift / ((phi - 1) * s) - 1) < 0.02
travel = ri[0] - x[0]
assert abs(travel / s - 1) < 0.01
x2, ri2, ro2, _ = grow(a, s, phi, E, nu, 2 * steps)
hoop2 = ring_state(x2, ri2, ro2, E, nu)[0]
shift = abs(hoop2[0] / hoop[0] - 1)
assert shift < 0.005

# ---- Detachment all round: mean stress goes, gradient stays ----
xd = equilibrate(x, ri, ro, E, nu, attached=False)
hoop_d, _, stored_d = ring_state(xd, ri, ro, E, nu)
width = np.diff(xd)
mean_before = np.sum(hoop * np.diff(x)) / np.sum(np.diff(x))
mean_after = np.sum(hoop_d * width) / np.sum(width)
assert abs(mean_before / (sigma_0 / 2) - 1) < 0.01
assert abs(mean_after) < 1e-3 * abs(sigma_0)
assert abs(hoop_d[0] / sigma_0 - 0.5) < 0.01
assert abs(hoop_d[-1] / sigma_0 + 0.5) < 0.01
assert abs(stored_d / stored - 0.25) < 0.01

# ---- Controls: growth site, followed recession, curvature ----
control = {}
for beta, follow in [(0.1, 1.0), (0.6, 1.0), (1.0, 1.0), (0.0, 0.5),
                     (0.0, 0.0)]:
    xc, ci, co, oc = grow(a, s, phi, E, nu, steps,
                          inward=beta, followed=follow)
    value = ring_state(xc, ci, co, E, nu)[0][oc]
    control[beta, follow] = value
    expected = E_ps * (phi * beta - follow) * s / a
    assert abs(value - expected) < 0.02 * abs(sigma_0)
xh, hi, ho, _ = grow(a, s, phi, E, nu, steps, side=-1)
hoop_hole, rad_hole, _ = ring_state(xh, hi, ho, E, nu)
assert abs(hoop_hole[0] / -sigma_0 - 1) < 0.01 and rad_hole[0] > 0
xw, wi, wo, _ = grow(10 * a, s, phi, E, nu, steps)
hoop_wide = ring_state(xw, wi, wo, E, nu)[0][0]
assert abs(hoop_wide / hoop[0] - 0.1) < 0.001

# ---- Neglected effects for the example ----
thick_0 = thick_stresses(a, a, a + h, phi, E, nu)[0]
core_axial = 2 * h * nu * abs(sigma_0) / 2 / a
core_strain = ((1 - nu_metal) * tension - nu_metal * core_axial) / E_metal
core_ratio = core_strain / (s / a)
mismatch = 2e-6                           # rough expansion difference, 1/K
cool_strain = -mismatch * (temp_c - 20.0)
time = h**2 / k_growth


def crept_stress(viscosity):
    """Hoop stress at the metal for a Maxwell oxide of given viscosity."""
    total = 0.0
    for tau, factor in [(6 * viscosity * (1 - nu) / E, 1 - nu),
                        (2 * viscosity * (1 + nu) / E, 1 + nu)]:
        length = np.sqrt(k_growth * tau)
        total += length * dawsn(h / length) / factor
    return -E * total / (2 * phi * a)


def maxwell_rhs(thickness, stress, viscosity):
    """Stress change per unit thickness from the tensor Maxwell law."""
    elastic = np.array([[1, -nu], [-nu, 1]]) / E
    viscous = np.array([[1, -0.5], [-0.5, 1]]) / (3 * viscosity)
    strain = np.array([-1 / (phi * a), 0.0])
    dt_dh = 2 * thickness / k_growth
    return np.linalg.solve(elastic, strain - dt_dh * (viscous @ stress))


for visc in (1e15, 1e16):
    run = solve_ivp(maxwell_rhs, (0, h), [0.0, 0.0], args=(visc,),
                    rtol=1e-8, atol=1.0)
    assert abs(run.y[0, -1] / crept_stress(visc) - 1) < 1e-5
log_half = brentq(lambda q: crept_stress(10**q) / sigma_0 - 0.5, 12, 20)

# ---- Output ----
print("INPUTS (rough typical values, NiO on nickel)")
print(f"metal radius a = {a*1e3:.2f} mm")
print(f"scale thickness h = {h*1e6:.2f} um")
print(f"volume ratio phi = {phi:.2f}")
print(f"oxide Young modulus = {E/1e9:.0f} GPa, Poisson ratio = {nu:.2f}")
print(f"metal Young modulus = {E_metal/1e9:.0f} GPa, ratio = {nu_metal:.2f}")
print(f"temperature = {temp_c:.0f} C = {temp_c+zero_Celsius:.0f} K")
print(f"growth constant k = {k_growth*1e4:.1e} cm2/s")
print("THIN-SCALE FORMULAS")
print(f"growth time = {time:.2e} s = {time/3600:.1f} h")
print(f"metal recession s = {s*1e6:.3f} um")
print(f"plane-strain modulus = {E_ps/1e9:.1f} GPa")
print(f"hoop strain at metal = {-100*s/a:.4f} %")
print(f"hoop stress at metal = {sigma_0/1e6:.1f} MPa")
print(f"hoop stress at mid-thickness = {sigma_0/2e6:.1f} MPa")
print(f"interface radial tension = {tension/1e6:.3f} MPa")
print(f"stored energy per area = {energy:.3f} J/m2")
print("RING-BY-RING CALCULATION")
print(f"number of rings = {steps}")
print(f"innermost ring hoop stress = {hoop[0]/1e6:.1f} MPa")
print(f"newest ring hoop stress = {hoop[-1]/1e6:.4f} MPa")
print(f"mean hoop stress = {mean_before/1e6:.1f} MPa")
print(f"innermost ring radial stress = {rad[0]/1e6:.3f} MPa")
print(f"stored energy per area = {stored_area:.3f} J/m2")
print(f"inward travel of oldest ring = {travel*1e6:.3f} um")
print(f"outward shift of outer surface = {outer_shift*1e6:.3f} um")
print(f"largest hoop deviation from formula = {100*err_thin:.2f} % of peak")
print(f"shift on doubling ring number = {100*shift:.3f} %")
print(f"thick test b/a = {b_test:.1f}, phi = {phi_test:.0f}")
print(f"thick test deviations: hoop {100*err_hoop:.2f} %, "
      f"radial {100*err_rad:.2f} %")
print("AFTER DETACHMENT ALL ROUND")
print(f"inner hoop stress = {hoop_d[0]/1e6:.1f} MPa")
print(f"outer hoop stress = {hoop_d[-1]/1e6:.1f} MPa")
print(f"energy left / energy before = {stored_d/stored:.3f}")
print("CONTROLS: HOOP STRESS OF OLDEST RING")
print(f"10 % inward growth: {control[0.1, 1.0]/1e6:.1f} MPa")
print(f"60 % inward growth: {control[0.6, 1.0]/1e6:.1f} MPa")
print(f"100 % inward growth: {control[1.0, 1.0]/1e6:.1f} MPa")
print(f"half the recession followed: {control[0.0, 0.5]/1e6:.1f} MPa")
print(f"no recession followed: {abs(control[0.0, 0.0])/1e6:.1f} MPa")
print(f"concave wall, same radius: {hoop_hole[0]/1e6:.1f} MPa")
print(f"convex, ten times the radius: {hoop_wide/1e6:.1f} MPa")
print("NEGLECTED EFFECTS")
print(f"finite thickness changes peak by {100*(thick_0/sigma_0-1):.2f} %")
print(f"core axial tension = {core_axial/1e6:.3f} MPa")
print(f"core stretch / recession strain = {100*core_ratio:.2f} %")
print(f"assumed expansion mismatch = {mismatch:.1e} 1/K")
print(f"mismatch strain on cooling to 20 C = {100*cool_strain:.3f} %")
for visc in (1e14, 1e15, 1e16, 1e17):
    print(f"creep, viscosity {visc:.0e} Pa s: "
          f"{crept_stress(visc)/1e6:.1f} MPa at metal at end of growth")
print(f"viscosity that halves the stress = {10**log_half:.2e} Pa s")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough typical values, NiO on nickel)
metal radius a = 1.00 mm
scale thickness h = 3.00 um
volume ratio phi = 1.65
oxide Young modulus = 200 GPa, Poisson ratio = 0.30
metal Young modulus = 150 GPa, ratio = 0.30
temperature = 800 C = 1073 K
growth constant k = 3.0e-12 cm2/s
THIN-SCALE FORMULAS
growth time = 3.00e+04 s = 8.3 h
metal recession s = 1.818 um
plane-strain modulus = 219.8 GPa
hoop strain at metal = -0.1818 %
hoop stress at metal = -399.6 MPa
hoop stress at mid-thickness = -199.8 MPa
interface radial tension = 0.599 MPa
stored energy per area = 0.363 J/m2
RING-BY-RING CALCULATION
number of rings = 400
innermost ring hoop stress = -398.3 MPa
newest ring hoop stress = 0.0000 MPa
mean hoop stress = -199.2 MPa
innermost ring radial stress = 0.595 MPa
stored energy per area = 0.361 J/m2
inward travel of oldest ring = 1.814 um
outward shift of outer surface = 1.178 um
largest hoop deviation from formula = 0.24 % of peak
shift on doubling ring number = 0.125 %
thick test b/a = 1.5, phi = 1000
thick test deviations: hoop 0.07 %, radial 0.04 %
AFTER DETACHMENT ALL ROUND
inner hoop stress = -199.1 MPa
outer hoop stress = 199.0 MPa
energy left / energy before = 0.251
CONTROLS: HOOP STRESS OF OLDEST RING
10 % inward growth: -332.6 MPa
60 % inward growth: -4.0 MPa
100 % inward growth: 258.9 MPa
half the recession followed: -199.2 MPa
no recession followed: 0.0 MPa
concave wall, same radius: 398.9 MPa
convex, ten times the radius: -39.9 MPa
NEGLECTED EFFECTS
finite thickness changes peak by 0.09 %
core axial tension = 0.360 MPa
core stretch / recession strain = 0.11 %
assumed expansion mismatch = 2.0e-06 1/K
mismatch strain on cooling to 20 C = -0.156 %
creep, viscosity 1e+14 Pa s: -12.6 MPa at metal at end of growth
creep, viscosity 1e+15 Pa s: -149.4 MPa at metal at end of growth
creep, viscosity 1e+16 Pa s: -356.6 MPa at metal at end of growth
creep, viscosity 1e+17 Pa s: -395.0 MPa at metal at end of growth
viscosity that halves the stress = 1.50e+15 Pa s
finished without a failed check
```
